**Radial depth and normal etch rate on a crystal rod**

For a rod of initial radius \(R_0\) etched for a time \(t\), the radial depth divided by \(t\) exceeds the normal rate \(v(\varphi)\) by \(v'^2t/(2R_0)\) at leading order, where \(\varphi\) is the polar angle and the prime is a derivative per radian. The program integrates the equation of normal motion and asserts that the profile agrees with the envelope of displaced tangent lines and with the minimum rule for the radius. It also asserts the leading error at two radii, the third-order fall of the remainder after two terms, the error of a reading between two times, and the reversed sign for a bore. Further assertions cover the radius of curvature, both corrections of the reading, and the over-reading at a cusped minimum. For a rod of 1 mm initial radius etched for 60 min at about 1 µm/min, the output shows an error of 31 nm/min, or 3.1 % of the true rate, where the rate varies most steeply with angle. The simple correction lowers the largest error from 0.032 to 0.0043 µm/min. Estimates from rough inputs show that a temperature drift of 0.56 K, or a centring offset of a few micrometres, can be as large as this geometrical error.

## Verification by program

```python
# RESULT UNDER TEST: on an etched rod, radial depth / time exceeds the normal
# rate v(phi) by v'(phi)^2 t/(2 R0) + v'^2 (v+v'') t^2/(2 R0^2) + O(t^3).
# phi: polar angle; theta: angle of surface normal; v: normal etch rate;
# R0: initial radius; t: etch time; r(phi,t): radius; primes: d/d(angle).
# For a bore the leading error has the opposite sign.
# Lengths are in um, times in min and angles in rad unless labelled.
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar

N = 256
phi = 2*np.pi*np.arange(N)/N
wave = np.fft.fftfreq(N, 1/N)
wave_odd = wave.copy()
wave_odd[N//2] = 0.0


def ddphi(f, order=1):
    k = wave_odd if order == 1 else wave
    return np.fft.ifft((1j*k)**order*np.fft.fft(f)).real


def interpolate(f, angles):
    c = np.fft.fft(f)/N
    return (np.exp(1j*np.outer(angles, wave)) @ c).real


def harmonic_rate(coefficients):
    def rate(angle, order=0):
        return sum((c*(1j*k)**order*np.exp(1j*k*angle)).real
                   for k, c in coefficients.items())
    return rate


def evolve(rate, R0, t, sense=-1, steps=160):
    """Integrate the normal-motion law; sense -1 is a rod, +1 a bore."""
    def speed(r):
        slope = ddphi(r)/r
        return sense*rate(phi-np.arctan(slope))*np.sqrt(1+slope**2)
    r = np.full(N, float(R0))
    dt = t/steps
    for _ in range(steps):
        k1 = speed(r)
        k2 = speed(r+dt*k1/2)
        k3 = speed(r+dt*k2/2)
        k4 = speed(r+dt*k3)
        r = r+dt*(k1+2*k2+2*k3+k4)/6
    return r


def curvature_radius(r):
    p, q = ddphi(r), ddphi(r, 2)
    return (r*r+p*p)**1.5/(r*r+2*p*p-r*q)


def close(a, b, fraction):
    """Largest difference relative to the largest expected value."""
    return np.max(np.abs(a-b)) < fraction*np.max(np.abs(b))


R0, t_end = 1000.0, 60.0
v0, a = 1.0, 0.25
v = harmonic_rate({0: v0, 4: -a*v0})
# A general rate, without inversion symmetry, for the general tests.
g = harmonic_rate({0: 1.0, 2: 0.10, 3: 0.05j, 4: -0.15})
g0, g1, g2 = g(phi), g(phi, 1), g(phi, 2)

# Envelope of displaced tangent lines against the integrated profile.
r_general = evolve(g, R0, t_end)
h, hp = R0-g0*t_end, -g1*t_end
assert np.max(np.abs(interpolate(r_general, phi+np.arctan2(hp, h))
                     - np.hypot(h, hp))) < 1e-6

# Radial distance as the nearest tangent line along a ray.
for i in range(0, N, 17):
    best = minimize_scalar(
        lambda d: (R0-g(phi[i]+d)*t_end)/np.cos(d),
        bounds=(-0.6, 0.6), method="bounded", options={"xatol": 1e-10})
    assert abs(best.fun-r_general[i]) < 1e-6

# Leading error, its dependence on radius, and rotation of the normal.
for radius in (R0, 2*R0):
    t = 4.0
    r = evolve(g, radius, t)
    assert close((radius-r)/t-g0, g1**2*t/(2*radius), 0.05)
    assert close(-np.arctan(ddphi(r)/r), g1*t/radius, 0.05)

# Once two orders are removed, the remainder must fall as time cubed.
remainder = []
for t in (8.0, 16.0):
    error = (R0-evolve(g, R0, t))/t-g0
    two_orders = g1**2*t/(2*R0)*(1+(g0+g2)*t/R0)
    remainder.append(np.max(np.abs(error-two_orders)))
order = np.log2(remainder[1]/remainder[0])
assert 2.7 < order < 3.4

# Reading between two times.
r4, r8 = evolve(g, R0, 4.0), evolve(g, R0, 8.0)
assert close((r4-r8)/4-g0, g1**2*12/(2*R0), 0.06)


# Bore: the solid's outward normal points towards the axis.
def bore_rate(angle):
    return g(angle+np.pi)


r_bore = evolve(bore_rate, R0, 4.0, sense=1)
bore_leading = -g(phi+np.pi, 1)**2*4/(2*R0)
assert close((r_bore-R0)/4-bore_rate(phi), bore_leading, 0.05)

# Remaining error of the simple correction.
t = 2.0
depth = R0-evolve(g, R0, t)
simple = depth/t-ddphi(depth)**2/(2*R0*t)
assert close(simple-g0, g1**2*(g0-g2)*t**2/(2*R0**2), 0.10)

# Worked example.
r = evolve(v, R0, t_end)
depth = R0-r
apparent = depth/t_end
true = v(phi)
error = apparent-true
leading = v(phi, 1)**2*t_end/(2*R0)
second = leading*(1+(true+v(phi, 2))*t_end/R0)
assert np.max(np.abs(error-second)) < 0.4*np.max(np.abs(error-leading))
assert abs(error[0]) < 1e-9 and abs(error[32]) < 1e-9

# Curvature of the integrated profile and the edge time.
stiffness = true+v(phi, 2)
rho = curvature_radius(r)
assert abs(rho[0]-(R0-stiffness[0]*t_end)) < 1e-3
assert abs(rho[32]-(R0-stiffness[32]*t_end)) < 1e-3
edge_time = R0/np.max(stiffness)
assert t_end < edge_time
rho_bore = curvature_radius(evolve(v, R0, t_end, sense=1))
assert abs(rho_bore[32]-(R0+stiffness[32]*t_end)) < 1e-3

# Simple correction and exact reassignment to the actual normal.
corrected = apparent-ddphi(depth)**2/(2*R0*t_end)
normal = phi-np.arctan(ddphi(r)/r)
exact = (R0-r*r/np.hypot(r, ddphi(r)))/t_end
exact_residual = np.max(np.abs(exact-v(normal)))
assert exact_residual < 1e-8
assert np.max(np.abs(corrected-true)) < np.max(np.abs(error))

# Radius at which the leading bias at the steepest angle is one percent.
i = 16
R_one = v(phi[i], 1)**2*t_end/(2*0.01*true[i])
relative_one = (R_one-evolve(v, R_one, t_end)[i])/t_end/true[i]-1
assert abs(relative_one/0.01-1) < 0.03

# Cusped minimum, by a monotone scheme that can carry an edge.
M, steps = 4000, 300
dx, dt = np.pi/2/M, t_end/steps
x = dx*np.arange(M)
cusp_min, cusp_slope = 0.75, 1.0
rc = np.full(M, R0)
for _ in range(steps):
    right = (np.roll(rc, -1)-rc)/dx
    left = (rc-np.roll(rc, 1))/dx
    s = (left+right)/(2*rc)
    cusp_rate = cusp_min+cusp_slope/2*np.abs(np.sin(2*(x-np.arctan(s))))
    rc = rc-dt*(cusp_rate*np.sqrt(1+s*s)-0.00065*(right-left))
cusp_error = (R0-rc[0])/t_end-cusp_min
cusp_leading = cusp_slope**2*t_end/(2*R0)
# Ten percent allows for the finite width of the numerical edge.
assert abs(cusp_error/(cusp_leading*(1+cusp_min*t_end/R0))-1) < 0.10

# Neglected effects, from rough inputs for silicon in hot alkali.
T, activation = 353.0, 0.6
kT_eV = const.k*T/const.e
thermal = activation/(kT_eV*T)
atom_volume, layer, diffusivity, bulk = 2e-29, 50e-6, 3e-9, 6000.0
atom_flux = np.max(true)*1e-6/60/atom_volume/const.N_A
depletion = 2*atom_flux*layer/diffusivity/bulk
surface_energy = 1.0
capillary = surface_energy*atom_volume/(R0*1e-6*const.k*T)
degree = np.pi/180
index_error = np.max(np.abs(v(phi, 1)))*degree
tilt_error = np.max(np.abs(v(phi, 2)))*degree**2/2

print(f"Initial radius R0 = {R0:.0f} um; etch time = {t_end:.0f} min")
print(f"Mean rate v0 = {v0:.2f} um/min; anisotropy a = {a:.2f}")
print("Rates and errors in um/min; angle in degrees")
print("angle   true    apparent  error    leading  two orders")
for j in (0, 8, 16, 24, 32):
    print(f"{phi[j]/degree:5.2f}  {true[j]:.5f}  {apparent[j]:.5f}"
          f"  {abs(error[j]):.5f}  {leading[j]:.5f}  {second[j]:.5f}")
print(f"Slope v' at 22.5 deg = {v(phi[i], 1):.3f} um/min/rad")
print(f"Radial depth at 22.5 deg = {depth[i]:.3f} um")
print(f"Depth error at 22.5 deg = {error[i]*t_end:.3f} um")
print(f"Rate error at 22.5 deg = {error[i]*1000:.2f} nm/min")
print(f"Relative rate error at 22.5 deg = {100*error[i]/true[i]:.2f} %")
print(f"Normal rotation at 22.5 deg = {(normal[i]-phi[i])/degree:.3f} deg")
print(f"First-order rotation = {v(phi[i], 1)*t_end/R0/degree:.3f} deg")
print(f"Largest v+v'' = {np.max(stiffness):.3f} um/min")
print(f"Smallest v+v'' = {np.min(stiffness):.3f} um/min")
print(f"Rod edge time = {edge_time:.1f} min")
print(f"Curvature radius at 0 deg = {rho[0]:.1f} um")
print(f"Curvature radius at 45 deg = {rho[32]:.1f} um")
print(f"Largest uncorrected error = {np.max(np.abs(error)):.5f} um/min")
print(f"Largest error after simple correction = "
      f"{np.max(np.abs(corrected-true)):.5f} um/min")
print(f"Exact reassignment residual below 1e-8 um/min: {exact_residual < 1e-8}")
print(f"Observed order of two-term remainder = {order:.2f} (dimensionless)")
print(f"Radius for 1 % leading error = {R_one/1000:.2f} mm")
print(f"Integrated error at that radius = {100*relative_one:.3f} %")
print(f"Cusp: minimum rate = {cusp_min:.2f} um/min, "
      f"slope = {cusp_slope:.2f} um/min/rad")
print(f"Cusp over-read: integrated = {cusp_error:.4f}, "
      f"leading = {cusp_leading:.4f} um/min")
print("Neglected effects from rough inputs:")
print(f"Temperature = {T:.0f} K; activation energy = {activation:.1f} eV")
print(f"Rate change per kelvin = {100*thermal:.2f} %/K")
print(f"Drift equal to bias at 22.5 deg = {error[i]/true[i]/thermal:.2f} K")
print(f"Boundary layer = {layer*1e6:.0f} um; "
      f"diffusivity = {diffusivity:.0e} m2/s")
print(f"Bulk hydroxide = {bulk/1000:.0f} mol/L; "
      f"atomic volume = {atom_volume:.0e} m3")
print(f"Hydroxide depletion at surface = {100*depletion:.2f} %")
print(f"Surface energy = {surface_energy:.1f} J/m2")
print(f"Capillary energy / thermal energy = {capillary:.1e} (dimensionless)")
print(f"Error from 1 um centring offset = {1/t_end:.4f} um/min")
print(f"Error from 1 deg angular indexing = {index_error:.4f} um/min")
print(f"Error scale from 1 deg axis tilt = {tilt_error:.5f} um/min")
print("OK")
```

Running it gives:

```
Initial radius R0 = 1000 um; etch time = 60 min
Mean rate v0 = 1.00 um/min; anisotropy a = 0.25
Rates and errors in um/min; angle in degrees
angle   true    apparent  error    leading  two orders
 0.00  0.75000  0.75000  0.00000  0.00000  0.00000
11.25  0.82322  0.84216  0.01893  0.01500  0.01829
22.50  1.00000  1.03132  0.03132  0.03000  0.03180
33.75  1.17678  1.19033  0.01356  0.01500  0.01351
45.00  1.25000  1.25000  0.00000  0.00000  0.00000
Slope v' at 22.5 deg = 1.000 um/min/rad
Radial depth at 22.5 deg = 61.879 um
Depth error at 22.5 deg = 1.879 um
Rate error at 22.5 deg = 31.32 nm/min
Relative rate error at 22.5 deg = 3.13 %
Normal rotation at 22.5 deg = 3.555 deg
First-order rotation = 3.438 deg
Largest v+v'' = 4.750 um/min
Smallest v+v'' = -2.750 um/min
Rod edge time = 210.5 min
Curvature radius at 0 deg = 715.0 um
Curvature radius at 45 deg = 1165.0 um
Largest uncorrected error = 0.03174 um/min
Largest error after simple correction = 0.00426 um/min
Exact reassignment residual below 1e-8 um/min: True
Observed order of two-term remainder = 3.02 (dimensionless)
Radius for 1 % leading error = 3.00 mm
Integrated error at that radius = 1.018 %
Cusp: minimum rate = 0.75 um/min, slope = 1.00 um/min/rad
Cusp over-read: integrated = 0.0313, leading = 0.0300 um/min
Neglected effects from rough inputs:
Temperature = 353 K; activation energy = 0.6 eV
Rate change per kelvin = 5.59 %/K
Drift equal to bias at 22.5 deg = 0.56 K
Boundary layer = 50 um; diffusivity = 3e-09 m2/s
Bulk hydroxide = 6 mol/L; atomic volume = 2e-29 m3
Hydroxide depletion at surface = 0.96 %
Surface energy = 1.0 J/m2
Capillary energy / thermal energy = 4.1e-06 (dimensionless)
Error from 1 um centring offset = 0.0167 um/min
Error from 1 deg angular indexing = 0.0175 um/min
Error scale from 1 deg axis tilt = 0.00061 um/min
OK
```
